# Deposition Threshold for Suppressing Step Pairing on a Strained Vicinal Surface: verification in Python

```python
"""
Result under test: deposition with a normal Ehrlich-Schwoebel (ES) barrier
suppresses pairing of equally spaced steps on a stressed film when
  R > Rc = 2 D theta0 (Omega/kT) Lk G(pi) / (d_up^2 - d_lo^2),
  G(k) = alpha1 q/(2 l^2) - alpha2 q^2/(8 l^4),  q = k (2 pi - k).
R: deposition rate (layers/s); D: adatom diffusivity; theta0: equilibrium
adatom coverage; Omega: area per atom; l: step spacing; Lk = l + d_lo + d_up;
d_lo, d_up: attachment lengths on the lower and upper side of a step;
alpha1, alpha2: strengths of the attraction and the repulsion of steps, with
pair energy alpha1 ln r + alpha2/(2 r^2) per unit length.
Units: nm, eV, s, K. Surface descends towards +x; growth moves steps to +x.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

kB = const.k / const.e
GPA = 1e9 * 1e-27 / const.e            # 1 GPa in eV/nm^3

# Rough, silicon-like inputs
lattice, young_gpa, nu, misfit = 0.543, 170.0, 0.26, 0.005
alpha2, spacing, temp = 0.05, 20.0, 700.0
attempt, E_diff, E_form, E_es = 1e13, 0.75, 0.50, 0.15
stiffness, line_energy = 0.3, 0.2      # eV/nm

height = lattice / np.sqrt(3)
omega_at = lattice**3 / 8 / height
hop = lattice / np.sqrt(2)
young = young_gpa * GPA
stress = young * misfit / (1 - nu)
alpha1 = 2 * (1 - nu**2) / (np.pi * young) * (stress * height)**2
l0 = np.sqrt(alpha2 / alpha1)


def kinetics(T, barrier=E_es):
    """kT, diffusivity, equilibrium coverage, lower and upper lengths."""
    kT = kB * T
    D = attempt * hop**2 / 4 * np.exp(-E_diff / kT)
    return kT, D, np.exp(-E_form / kT), hop, hop * np.exp(barrier / kT)


def G(k, l):
    q = k * (2 * np.pi - k)
    return alpha1 * q / (2 * l**2) - alpha2 * q**2 / (8 * l**4)


def flux_for(Gval, l, kin):
    kT, D, th0, dlo, dup = kin
    return (2 * D * th0 * omega_at / kT * (l + dlo + dup) * Gval
            / (dup**2 - dlo**2))


def dispersion(k, l, R, kin):
    kT, D, th0, dlo, dup = kin
    Lk = l + dlo + dup
    real = (1 - np.cos(k)) * (2 * D * th0 * omega_at * G(k, l) / (kT * Lk)
                              - R * (dup**2 - dlo**2) / Lk**2)
    return real + 1j * R * np.sin(k)


def chemical_potential(x, period):
    """Omega dE/dx_n by complex step, energy summed over periodic images."""
    n = len(x)
    X = x[None, :] + 1e-30j * np.eye(n)
    i, j = np.triu_indices(n, 1)
    s2 = np.sin(np.pi * (X[:, j] - X[:, i]) / period)**2
    E = (0.5 * alpha1 * np.log(s2)
         + 0.5 * alpha2 * (np.pi / period)**2 / s2).sum(axis=1)
    return omega_at * E.imag / 1e-30


def velocities(x, period, R, kin):
    """Step velocities from the boundary-value problem on each terrace."""
    kT, D, th0, dlo, dup = kin
    w = np.roll(x, -1) - x
    w[-1] += period
    th = th0 * (1 + chemical_potential(x, period) / kT)
    M = np.zeros((len(x), 2, 2))
    M[:, 0, 0], M[:, 0, 1] = 1, -dlo
    M[:, 1, 0], M[:, 1, 1] = 1, w + dup
    rhs = np.stack([th, np.roll(th, -1) + R * w**2 / (2 * D)
                    + dup * R * w / D], axis=1)
    slope = np.linalg.solve(M, rhs[:, :, None])[:, 1, 0]
    front = D * slope
    return front + np.roll(R * w - front, 1)


def ring_rates(l, R, kin, n=12):
    """Mode numbers and complex rates from a finite-difference Jacobian."""
    x, P, step = l * np.arange(n), n * l, 1e-3
    row = np.zeros(n)
    for m in range(n):
        e = np.zeros(n)
        e[m] = step
        row[m] = (velocities(x + e, P, R, kin)[0]
                  - velocities(x - e, P, R, kin)[0]) / (2 * step)
    k = 2 * np.pi * np.arange(1, n) / n
    return k, np.exp(1j * np.outer(k, np.arange(n))) @ row


# Half-space response to a periodic shear traction, from elastic equilibrium
z = sp.symbols('z')
a1, b1, a2, b2 = sp.symbols('a1 b1 a2 b2')
for pr in (sp.Rational(13, 50), sp.Rational(2, 5)):
    Y, K = sp.Integer(17), sp.Integer(3)
    mu = Y / (2 * (1 + pr))
    lam = Y * pr / ((1 + pr) * (1 - 2 * pr))
    U, W = (a1 + b1 * z) * sp.exp(K * z), (a2 + b2 * z) * sp.exp(K * z)
    ex = (-(lam + 2 * mu) * K**2 * U + mu * sp.diff(U, z, 2)
          + (lam + mu) * K * sp.diff(W, z))
    ez = ((lam + 2 * mu) * sp.diff(W, z, 2) - mu * K**2 * W
          - (lam + mu) * K * sp.diff(U, z))
    eqs = []
    for eq in (ex, ez):
        poly = sp.expand(sp.simplify(eq * sp.exp(-K * z)))
        eqs += [poly.coeff(z, 0), poly.coeff(z, 1)]
    eqs.append((mu * (sp.diff(U, z) + K * W)).subs(z, 0) - 1)
    eqs.append(((lam + 2 * mu) * sp.diff(W, z) - lam * K * U).subs(z, 0))
    sol = sp.solve(eqs, [a1, b1, a2, b2], dict=True)[0]
    assert sp.simplify(sol[a1] - 2 * (1 - pr**2) / (Y * K)) == 0

# The 1/K response gives a logarithm in real space
ra, rb = 1.0, 2.5
near = quad(lambda K: (np.cos(ra * K) - np.cos(rb * K)) / K, 0, 1)[0]
far = [quad(lambda K: 1 / K, 1, np.inf, weight='cos', wvar=r)[0]
       for r in (ra, rb)]
assert abs(near + far[0] - far[1] - np.log(rb / ra)) < 1e-6

# Image energy against an explicit sum of pair forces
kin = kinetics(temp)
kT, D, th0, dlo, dup = kin
xs = np.array([0.0, 17.0, 45.0, 58.0])
P = 80.0
images = P * np.arange(-20000, 20001)
force = sum((alpha1 / (xj + images) - alpha2 / (xj + images)**3).sum()
            for xj in xs[1:])
mu0 = chemical_potential(xs, P)[0]
assert abs(mu0 + omega_at * force) < 1e-3 * abs(mu0)

# Terrace flux formula against a finite-volume solution
Lk = spacing + dlo + dup
Rc = flux_for(G(np.pi, spacing), spacing, kin)
cells = 400
hc = spacing / cells
thA, thB = th0, 1.01 * th0
A = np.zeros((cells, cells))
b = np.full(cells, -Rc * hc)
for c in range(cells - 1):
    A[c, c] -= D / hc
    A[c + 1, c + 1] -= D / hc
    A[c, c + 1] = A[c + 1, c] = D / hc
gA, gB = D / (hc / 2 + dlo), D / (hc / 2 + dup)
A[0, 0] -= gA
A[-1, -1] -= gB
b[0] -= gA * thA
b[-1] -= gB * thB
cov = np.linalg.solve(A, b)
front_fv = gA * (cov[0] - thA)
front = (Rc * spacing * (spacing / 2 + dup) + D * (thB - thA)) / Lk
assert abs(front_fv / front - 1) < 1e-4

# Full dispersion; the swapped case has an inverse barrier
inverse = (kT, D, th0, dup, dlo)
short = 8.0
for l, R, kk in ((spacing, 0.0, kin), (spacing, 0.7 * Rc, kin),
                 (spacing, Rc, inverse), (short, 2 * Rc, kin)):
    k, num = ring_rates(l, R, kk)
    ref = dispersion(k, l, R, kk)
    assert np.max(abs(num - ref)) < 1e-5 * np.max(abs(ref))
rate0 = ring_rates(spacing, 0.0, kin)[1].real[5]
assert ring_rates(spacing, Rc, inverse)[1].real[5] > rate0 > 0

# At wide spacing pairing is the last mode to be stabilised
assert spacing > np.pi * l0 / np.sqrt(2)
assert np.all(ring_rates(spacing, 1.01 * Rc, kin)[1].real < 0)
below = ring_rates(spacing, 0.99 * Rc, kin)[1].real
assert below[5] > 0

# At short spacing longer bunches outlive pairing
assert np.pi * l0 / 2 < short < np.pi * l0 / np.sqrt(2)
R_pair_s = flux_for(G(np.pi, short), short, kin)
R_all_s = flux_for(alpha1**2 / (2 * alpha2), short, kin)
mid = ring_rates(short, 1.05 * R_pair_s, kin)[1].real
assert mid[5] < 0 < mid.max()
assert ring_rates(short, 0.98 * R_all_s, kin)[1].real.max() > 0
assert ring_rates(short, 1.01 * R_all_s, kin)[1].real.max() < 0

# Time integration of the nonlinear equations on both sides of Rc
n_steps, t_end = 6, 1500.0
sign = (-1.0)**np.arange(n_steps)
gain = {}
for factor in (0.8, 1.2):
    start = spacing * np.arange(n_steps) + 0.02 * sign
    run = solve_ivp(lambda t, x: velocities(x, n_steps * spacing,
                                            factor * Rc, kin),
                    (0, t_end), start, rtol=1e-10, atol=1e-10)
    assert run.success
    end = run.y[:, -1] - spacing * np.arange(n_steps)
    gain[factor] = np.mean(sign * end) / 0.02
    want = dispersion(np.pi, spacing, factor * Rc, kin).real * t_end
    assert abs(np.log(gain[factor]) - want) < 0.01 * abs(want)
assert gain[0.8] > 1 > gain[1.2]

# Finite pairing: alternating terrace widths l + w and l - w
p = np.pi / (2 * spacing)


def Phi(w):
    return p * np.tan(p * w) * (alpha1 - alpha2 * p**2 / np.cos(p * w)**2)


def flux_ratio(w):
    return 2 * Phi(w) / (w * G(np.pi, spacing))


def width_rate(w, R):
    v = velocities(np.array([0.0, spacing + w]), 2 * spacing, R, kin)
    return v[1] - v[0]


for w in (2.0, 8.0, 14.0):
    for R in (0.0, 1.5 * Rc):
        law = 2 / (Lk**2 - w**2) * (4 * omega_at * D * th0 * Lk * Phi(w) / kT
                                    - R * (dup**2 - dlo**2) * w)
        assert abs(width_rate(w, R) - law) < 1e-7 * abs(law) + 1e-11
top = minimize_scalar(lambda w: -flux_ratio(w), method='bounded',
                      bounds=(0.01, 0.98 * spacing))
w_top, ratio_top = top.x, -top.fun
assert spacing > np.pi * l0 and ratio_top > 1.05
w_crit = brentq(lambda w: flux_ratio(w) - 1.05, 0.01, w_top)
assert width_rate(0.9 * w_crit, 1.05 * Rc) < 0
assert width_rate(1.1 * w_crit, 1.05 * Rc) > 0
for w in np.linspace(0.5, 0.95 * spacing, 40):
    assert width_rate(w, 1.01 * ratio_top * Rc) < 0


# In-phase meander from the two-dimensional diffusion problem
def meander(Q, R, gamma):
    cap = th0 * omega_at * gamma / kT * Q**2
    slope = R * spacing * (spacing / 2 + dup) / (D * Lk)
    ch, sh = np.cosh(Q * spacing), np.sinh(Q * spacing)
    M = np.array([[1, -dlo * Q], [ch + dup * Q * sh, sh + dup * Q * ch]])
    rhs = np.array([cap - slope - dlo * R / D,
                    cap - slope + R * spacing / D + dup * R / D])
    ca, cb = np.linalg.solve(M, rhs)
    return D * Q * (cb - ca * sh - cb * ch)


Delta = spacing * (dup - dlo) / Lk
cap_D = D * th0 * omega_at * stiffness / kT
Q_small = 1e-3
drive = Rc * spacing * Delta / 2
assert abs(meander(Q_small, Rc, 0) / (drive * Q_small**2) - 1) < 0.01
assert abs(meander(Q_small, 0, stiffness)
           / (-cap_D * spacing * Q_small**4) - 1) < 0.01
Q_est = np.sqrt(drive / (2 * cap_D * spacing))
peak = minimize_scalar(lambda Q: -meander(Q, Rc, stiffness),
                       method='bounded', bounds=(Q_est / 5, 3 * Q_est),
                       options={'xatol': 1e-7})
Q_m, rate_m = peak.x, -peak.fun
# the long-wave estimate drops relative terms of order (Q l)^2
assert abs(Q_est / Q_m - 1) < 0.15 and rate_m > 0
elastic_share = np.pi * alpha1 / (spacing * stiffness * Q_m)

# Effect of step motion during diffusion on the stabilising asymmetry
mp.mp.dps = 40


def asymmetry(l, v):
    Dm, R, lo, up, t0 = map(mp.mpf, (D, Rc, dlo, dup, th0))
    kp, km = Dm / lo, Dm / up
    e = mp.exp(-v * l / Dm)
    M = mp.matrix([[v - kp, -kp], [-v - km, -km * e]])
    rhs = mp.matrix([Dm * R / v - kp * t0,
                     -Dm * R / v - R * l - km * (R * l / v + t0)])
    s = mp.lu_solve(M, rhs)
    to_back = kp * (s[0] + s[1] - t0)
    to_next = km * (s[0] + s[1] * e - R * l / v - t0)
    return to_back - to_next


def asym_slope(v):
    d = mp.mpf('0.001')
    return float((asymmetry(spacing + d, v) - asymmetry(spacing - d, v))
                 / (2 * d))


static = Rc * (dup**2 - dlo**2) / Lk**2
v_mean = mp.mpf(Rc * spacing)
assert abs(asym_slope(v_mean / 10**6) / static - 1) < 1e-5
motion_shift = asym_slope(v_mean) / static - 1

# Nucleation and misfit dislocations
slope0 = Rc * spacing * (spacing / 2 + dup) / (D * Lk)
xx = np.linspace(0, spacing, 2001)
excess = np.max(dlo * slope0 + slope0 * xx - Rc * xx**2 / (2 * D)) / th0
nucleus = np.pi * line_energy**2 * omega_at / (kT * np.log1p(excess))
pref = hop / (8 * np.pi * (1 + nu) * misfit)
h_disl = brentq(lambda h: h - pref * (np.log(h / hop) + 1), 1, 1000)

print(f"lattice parameter {lattice:.3f} nm; Young {young_gpa:.0f} GPa")
print(f"Poisson ratio {nu:.2f}; misfit {100*misfit:.2f} %")
print(f"step height {height:.4f} nm; area per atom {omega_at:.4f} nm2")
print(f"film stress {stress/GPA:.3f} GPa")
print(f"alpha1 {alpha1:.3e} eV/nm; alpha2 {alpha2:.3f} eV nm")
print(f"length l0 {l0:.2f} nm")
print(f"pi l0/2 {np.pi*l0/2:.2f} nm")
print(f"pi l0/sqrt2 {np.pi*l0/np.sqrt(2):.2f} nm")
print(f"pi l0 {np.pi*l0:.2f} nm")
print(f"spacing {spacing:.1f} nm; miscut "
      f"{np.degrees(np.arctan(height/spacing)):.2f} deg")
print(f"temperature {temp:.0f} K; kT {kT:.4f} eV")
print(f"attempt rate {attempt:.1e} 1/s; hop length {hop:.3f} nm")
print(f"diffusion barrier {E_diff:.2f} eV; adatom energy {E_form:.2f} eV")
print(f"ES barrier {E_es:.2f} eV")
print(f"diffusivity {D:.3e} nm2/s; equilibrium coverage {th0:.3e}")
print(f"d_lower {dlo:.3f} nm; d_upper {dup:.3f} nm; Lk {Lk:.2f} nm")
print(f"G(pi) {G(np.pi, spacing):.3e} eV/nm3")
print(f"THRESHOLD {Rc:.4f} bilayer/s = {Rc*height*60:.3f} nm/min")
print(f"pairing rate without flux {rate0:.3e} 1/s; time {1/rate0:.0f} s")
print(f"film grown in that time at threshold {Rc*height/rate0:.2f} nm")
print(f"pair amplitude gain in {t_end:.0f} s: at 0.8 Rc {gain[0.8]:.3f}, "
      f"at 1.2 Rc {gain[1.2]:.3f}")
for T in (650.0, 750.0):
    print(f"threshold at {T:.0f} K "
          f"{flux_for(G(np.pi, spacing), spacing, kinetics(T)):.4f} bilayer/s")
for Eb in (0.10, 0.20):
    R = flux_for(G(np.pi, spacing), spacing, kinetics(temp, Eb))
    print(f"threshold for ES barrier {Eb:.2f} eV {R:.4f} bilayer/s")
print(f"critical pair displacement w at 1.05 Rc {w_crit:.2f} nm")
print(f"flux against any w: {ratio_top:.3f} Rc (at w = {w_top:.1f} nm)")
print(f"spacing {short:.0f} nm: pairing threshold {R_pair_s:.4f} bilayer/s")
print(f"spacing {short:.0f} nm: all-mode threshold {R_all_s:.4f} bilayer/s")
print(f"step motion changes ES term by {100*motion_shift:.3f} %")
print(f"largest terrace supersaturation {100*excess:.2f} %")
print(f"step energy for nucleation {line_energy:.2f} eV/nm")
print(f"nucleation barrier {nucleus:.2f} eV = {nucleus/kT:.0f} kT")
print(f"step stiffness {stiffness:.2f} eV/nm")
print(f"meander wavelength at Rc {2*np.pi/Q_m:.0f} nm")
print(f"meander growth time at Rc {1/rate_m:.0f} s")
print(f"film grown in meander time {Rc*height/rate_m:.1f} nm")
print(f"elastic/stiffness ratio in meander {elastic_share:.3f}")
print(f"rough misfit-dislocation thickness {h_disl:.1f} nm")
print("all tests passed")
```

Running it gives:

```
lattice parameter 0.543 nm; Young 170 GPa
Poisson ratio 0.26; misfit 0.50 %
step height 0.3135 nm; area per atom 0.0638 nm2
film stress 1.149 GPa
alpha1 2.826e-03 eV/nm; alpha2 0.050 eV nm
length l0 4.21 nm
pi l0/2 6.61 nm
pi l0/sqrt2 9.34 nm
pi l0 13.21 nm
spacing 20.0 nm; miscut 0.90 deg
temperature 700 K; kT 0.0603 eV
attempt rate 1.0e+13 1/s; hop length 0.384 nm
diffusion barrier 0.75 eV; adatom energy 0.50 eV
ES barrier 0.15 eV
diffusivity 1.468e+06 nm2/s; equilibrium coverage 2.513e-04
d_lower 0.384 nm; d_upper 4.616 nm; Lk 25.00 nm
G(pi) 3.106e-05 eV/nm3
THRESHOLD 0.0287 bilayer/s = 0.539 nm/min
pairing rate without flux 1.940e-03 1/s; time 515 s
film grown in that time at threshold 4.63 nm
pair amplitude gain in 1500 s: at 0.8 Rc 1.790, at 1.2 Rc 0.559
threshold at 650 K 0.0044 bilayer/s
threshold at 750 K 0.1445 bilayer/s
threshold for ES barrier 0.10 eV 0.1388 bilayer/s
threshold for ES barrier 0.20 eV 0.0067 bilayer/s
critical pair displacement w at 1.05 Rc 6.20 nm
flux against any w: 1.128 Rc (at w = 11.3 nm)
spacing 8 nm: pairing threshold 0.0332 bilayer/s
spacing 8 nm: all-mode threshold 0.0383 bilayer/s
step motion changes ES term by 0.247 %
largest terrace supersaturation 0.57 %
step energy for nucleation 0.20 eV/nm
nucleation barrier 23.57 eV = 391 kT
step stiffness 0.30 eV/nm
meander wavelength at Rc 435 nm
meander growth time at Rc 9931 s
film grown in meander time 89.2 nm
elastic/stiffness ratio in meander 0.102
rough misfit-dislocation thickness 10.4 nm
all tests passed
```
